# Equilibrium Gas Pressure in a Closed SiC/SiO2 Cavity

## What the equilibrium constant leaves open

The equilibrium constant of

$$\mathrm{SiC(s)+2SiO_2(s)=3SiO(g)+CO(g)}$$

does not by itself give the gas pressure in a cavity between the two solids. It fixes the product $p_{\rm SiO}^3p_{\rm CO}$, and many pairs of pressures have the same product. With the data used below, one value of $K$ at 1500 K is compatible with total pressures from 0.23 Torr to 15 Torr, depending on the gas composition. A code that picks the composition arbitrarily can thus be wrong by a factor of about sixty.

For a closed cavity that held no gas at the start, conservation of the elements supplies the missing condition. The total pressure is then

$$P=4\left(\frac{K}{27}\right)^{1/4}.\tag{1}$$

Here every $p$, and $P$, is a pressure divided by the standard pressure $p^\circ=1$ bar, so $K$ is dimensionless. Equation (1) holds under these conditions:

- The cavity is rigid, isothermal and leak-free.
- SiC and SiO$_2$ are pure, and some of each remains at equilibrium.
- The gas is ideal and consists essentially of SiO and CO.
- Any excess of Si, C or O stored on the cavity walls is small compared with the amount in the gas.
- Neither condensed silicon nor carbon forms.

The last condition must be checked at each temperature. It fails when the cavity is hot enough.

## Derivation

**Chemical equilibrium.** For an ideal gas, $\mu_i=\mu_i^\circ+RT\ln p_i$. The pure solids have unit activity, apart from small effects of mechanical pressure estimated later. Equilibrium requires

$$3\mu_{\rm SiO}+\mu_{\rm CO}-\mu_{\rm SiC}-2\mu_{\rm SiO_2}=0 .$$

Inserting the chemical potentials and collecting the standard terms in $\Delta G^\circ$ gives

$$\Delta G^\circ+RT\ln\left(p_{\rm SiO}^3p_{\rm CO}\right)=0,$$

$$K=e^{-\Delta G^\circ/RT}=p_{\rm SiO}^3\,p_{\rm CO}.\tag{2}$$

There are three components (Si, C, O) and three phases (two solids and gas), so the phase rule leaves $3-3+2=2$ free variables. Temperature is one. The other is the gas composition.

**Element balance.** Suppose $x$ moles of SiC and $y$ moles of SiO$_2$ have gone entirely into the gas. The gas then contains

$$n_{\rm Si}=x+y,\qquad n_{\rm C}=x,\qquad n_{\rm O}=2y .$$

Since $y=n_{\rm Si}-n_{\rm C}$,

$$n_{\rm O}=2(n_{\rm Si}-n_{\rm C}).\tag{3}$$

If the only gases are SiO and CO, then $n_{\rm Si}=n_{\rm SiO}$, $n_{\rm C}=n_{\rm CO}$ and $n_{\rm O}=n_{\rm SiO}+n_{\rm CO}$. Equation (3) becomes

$$n_{\rm SiO}+n_{\rm CO}=2n_{\rm SiO}-2n_{\rm CO}
\quad\Longrightarrow\quad n_{\rm SiO}=3n_{\rm CO}.$$

Both gases share one volume and one temperature, so $p_{\rm SiO}=3p_{\rm CO}$. Equation (2) now reads

$$K=(3p_{\rm CO})^3p_{\rm CO}=27p_{\rm CO}^4 .$$

Its one positive root is $p_{\rm CO}=(K/27)^{1/4}$. The total is $3p_{\rm CO}+p_{\rm CO}=4p_{\rm CO}$, which is equation (1). The cavity volume has cancelled: a larger cavity consumes more solid but reaches the same pressure.

**Stability.** Let $\xi$ be the extent of reaction in moles, so that $n_{\rm SiO}=3\xi$ and $n_{\rm CO}=\xi$. At fixed temperature and cavity volume $V$ the Helmholtz energy $F$ is least at equilibrium. Its slope is the difference of chemical potentials:

$$\frac{dF}{d\xi}=RT\ln\frac{Q}{K},\qquad
Q=27\left(\frac{\xi RT}{p^\circ V}\right)^4 .$$

The slope tends to minus infinity as $\xi\to0$, so an empty cavity starts to fill. It rises steadily with $\xi$ and crosses zero once. That crossing is the unique minimum, provided neither solid runs out first. The supply needed is $\xi$ moles of SiC and $2\xi$ moles of SiO$_2$.

## Why the closed cavity has the least pressure

Let $r=p_{\rm SiO}/p_{\rm CO}$ vary while $T$, and therefore $K$, is held fixed. From $K=r^3p_{\rm CO}^4$,

$$p_{\rm CO}=K^{1/4}r^{-3/4},\qquad
P=(1+r)p_{\rm CO}=K^{1/4}\left(r^{1/4}+r^{-3/4}\right).$$

Differentiation gives

$$\frac{dP}{dr}=\frac{K^{1/4}}4\,r^{-7/4}(r-3).$$

The pressure falls for $r<3$ and rises for $r>3$. The closed-cavity composition therefore has the lowest total pressure of any SiO–CO gas in equilibrium with both solids at that temperature.

To find the effect of a small departure, write $\ln P=\tfrac14\ln K+\ln(1+r)-\tfrac34\ln r$. The second derivative with respect to $\ln r$ is $r/(1+r)^2$, which equals $3/16$ at $r=3$. Hence, to leading order,

$$\frac{\Delta P}{P}\simeq\frac{3}{32}\left(\ln\frac r3\right)^2.\tag{4}$$

A modest composition error has little effect on the total, though it changes the partial pressures in first order.

## Condensed silicon and carbon

The reaction $\mathrm{Si+SiO_2=2SiO}$ has the constant $K_{\rm Si}=p_{\rm SiO}^2/a_{\rm Si}$, where $a_{\rm Si}$ is the silicon activity. In the closed cavity

$$p_{\rm SiO}=3\left(\frac K{27}\right)^{1/4}=\left(\frac{81K}{27}\right)^{1/4}=(3K)^{1/4},$$

and therefore

$$a_{\rm Si}=\frac{\sqrt{3K}}{K_{\rm Si}}.\tag{5}$$

Equilibrium with SiC also gives $a_{\rm Si}a_{\rm C}=e^{G_{\rm SiC}/RT}$, where $G_{\rm SiC}$ is the formation Gibbs energy from graphite and the same silicon phase that defines $a_{\rm Si}$. Equation (1) requires $a_{\rm Si}<1$ and $a_{\rm C}<1$. The silicon reference must be the stable phase, which is the liquid above the melting point.

If equation (5) gives $a_{\rm Si}>1$, silicon forms and holds its activity at one. Then

$$p_{\rm SiO}=K_{\rm Si}^{1/2},\qquad
p_{\rm CO}=\frac{K}{K_{\rm Si}^{3/2}}.\tag{6}$$

The element balance now determines the amount of silicon instead of the gas ratio. With no condensed carbon, supplying the gas consumes $n_{\rm CO}$ moles of SiC and $(n_{\rm SiO}+n_{\rm CO})/2$ moles of SiO$_2$. Subtracting the silicon held in SiO leaves

$$n_{\rm Si,cond}=n_{\rm CO}+\frac{n_{\rm SiO}+n_{\rm CO}}2-n_{\rm SiO}
=\frac{3n_{\rm CO}-n_{\rm SiO}}2 .$$

This is positive when $r<3$. Silicon formation thus makes the gas richer in CO than equation (1) assumes.

## A cavity that was not empty

Suppose the cavity initially contains SiO and CO at pressures $s_0$ and $c_0$, measured at the final temperature. If the reaction raises the CO pressure by $z$, it raises the SiO pressure by $3z$, and

$$(s_0+3z)^3(c_0+z)=K .$$

The physical root keeps both pressures positive; $z$ may be negative. For $s_0=0$ and CO in large excess, $c_0\gg z$, this reduces to $z\simeq[K/(27c_0)]^{1/3}$. The SiO pressure then falls as $c_0^{-1/3}$, but only until carbon saturates; with the data below this happens at $c_0\approx15$ Torr at 1500 K. Both activities must be checked again, because added CO raises that of carbon and added SiO raises that of silicon. An inert ideal gas leaves the SiO and CO pressures unchanged and adds its own pressure to the total.

## Worked example at 1500 K

The formation Gibbs energies are taken as $G=H-TS$, with constant $H$ and $S$. The values below are rough and meant for temperatures near 1500 K. Their references are solid silicon, graphite and O$_2$ gas.

| Species | $H$ (kJ/mol) | $S$ (J/mol/K) |
|---|---:|---:|
| SiC | −73 | −8 |
| SiO$_2$ | −903 | −171 |
| SiO | −109 | 78 |
| CO | −115 | 86 |

The reaction enthalpy and entropy are

$$\Delta H^\circ=3(-109)-115+73+2(903)=1437\ \text{kJ/mol},$$

$$\Delta S^\circ=3(78)+86+8+2(171)=670\ \text{J/mol/K}.$$

At 1500 K, $\Delta G^\circ=1437-1005=432$ kJ/mol and $RT=12.47$ kJ/mol. Thus $\ln K=-34.64$ and $K=9.05\times10^{-16}$. Equation (1) gives

$$P=4\left(\frac{9.05\times10^{-16}}{27}\right)^{1/4}=3.04\times10^{-4}.$$

Multiplication by 750.06 Torr gives a total of 0.228 Torr, or 30.4 Pa. SiO contributes 0.171 Torr and CO 0.057 Torr. The digits are kept to show the arithmetic and do not indicate accuracy: an error of 10 kJ/mol in $\Delta G^\circ$ changes $P$ by a factor $e^{10/(4\times12.47)}=1.22$. The rough values above are off by about that much. Tabulated data with temperature-dependent heat capacities (NIST-JANAF, quartz, α- or β-SiC) give $\Delta G^\circ\approx420$–$422$ kJ/mol and $P\approx0.28$–$0.29$ Torr. They move the silicon- and carbon-saturation totals found below to about 0.40 and 16–17 Torr. The silicon activity (0.28–0.30) and the onset of silicon (about 1990–2010 K) change little.

For the silicon reaction, $\Delta G^\circ=2(-226)+646.5=194.5$ kJ/mol, so $K_{\rm Si}=1.69\times10^{-7}$. Equation (5) gives $a_{\rm Si}=0.31$. With $G_{\rm SiC}=-61$ kJ/mol, $a_{\rm C}=0.024$. Both are below one, so equation (1) applies.

The other compositions compatible with the same $K$ end where silicon or carbon becomes saturated. At silicon saturation, equation (6) gives a total of 0.318 Torr. At carbon saturation, $a_{\rm Si}=e^{G_{\rm SiC}/RT}=0.0075$. Then $p_{\rm SiO}=(K_{\rm Si}a_{\rm Si})^{1/2}$ and $p_{\rm CO}=K/p_{\rm SiO}^3$ add up to 15.1 Torr. These two ends and the minimum between them give the range quoted at the start.

## Temperature and the onset of silicon

Taking the logarithm of equation (1) and using $\ln K=-\Delta H^\circ/RT+\Delta S^\circ/R$ gives

$$\frac{d\ln P}{d(1/T)}=-\frac{\Delta H^\circ}{4R}.$$

The slope corresponds to $1437/4=359$ kJ/mol, the reaction enthalpy per mole of gas produced. Near 1500 K the pressure rises by about 2% per kelvin.

| $T$ (K) | $P$ (Torr) | $a_{\rm Si}$ |
|---:|---:|---:|
| 1300 | 0.0027 | 0.20 |
| 1500 | 0.228 | 0.31 |
| 1700 | 6.8 | 0.44 |
| 1900 | 98 | 0.81 |

The activities refer to stable silicon, with a rough melting point of 1685 K and fusion enthalpy of 50 kJ/mol. Below the melting point, equation (5) gives, in kJ/mol,

$$RT\ln a_{\rm Si}=\tfrac12RT\ln3-33.5+0.008T .$$

Above it, the Gibbs energy of fusion $50(1-T/1685)$ must be subtracted. The constant term changes from −33.5 to −83.5, which is why the activity climbs faster above the melting point. Setting $a_{\rm Si}=1$ gives

$$T=\frac{83.5}{0.0080+0.0297+0.0046}\approx1980\ \text{K},$$

where the last term is $\tfrac12R\ln3$ and unrounded coefficients were used. This onset is uncertain because it depends on a small difference between large energies. An error of 5 kJ/mol in that difference moves it by about 120 K.

The next comparison extrapolates the solid-silica data to 2050 K, slightly above the melting point of silica (roughly 2000 K). So close to melting, the Gibbs energies of solid and liquid silica differ little, and the difference is neglected. At 2050 K equation (1) would give 519 Torr. Silicon is then stable, and equation (6) gives 525 Torr with $r=2.09$. The totals differ by only 1.3%, in line with the 1.2% from equation (4). Close to the onset, the total pressure is therefore a poor indicator of whether silicon has formed; the activity test is needed.

## Size of the neglected effects

Take a spherical void of radius 5 µm at 1500 K, with half its wall SiC and half SiO$_2$.

**Other vapours.** With CO$_2$, Si, O$_2$ and SiO$_2$ vapour included, equation (3) becomes

$$p_{\rm SiO}=3p_{\rm CO}+4p_{\rm CO_2}+2p_{\rm O_2}-2p_{\rm Si}.$$

SiO$_2$ vapour drops out because it already has the composition of one solid. Rough values of $(H,S)$, in the units of the first table, are $(-396,0)$ for CO$_2$, $(445,145)$ for Si vapour, $(0,0)$ for O$_2$ and $(-325,0)$ for SiO$_2$ vapour. Solving this balance numerically together with the equilibria changes $P$ by about one part in $10^5$. The largest addition among these four is Si vapour, at $2.8\times10^{-6}$ Torr. Other molecules, such as SiO dimers and silicon carbide vapours, are not included. The dimer may exceed Si vapour: for a binding energy between 170 and 235 kJ/mol, a rigid-rotor, harmonic estimate puts it between about $4\times10^{-6}$ and $7\times10^{-4}$ of $P$, which is still negligible for equation (1).

**Glassy silica.** If the oxide is a glass lying 2 kJ/mol above the crystalline phase, a rough value, two moles per reaction lower $\Delta G^\circ$ by 4 kJ/mol. The pressure rises by 8%.

**Gas imperfection and surface tension.** A molar covolume $b=50$ cm$^3$/mol gives a relative correction of order $bP p^\circ/RT=1.2\times10^{-7}$. A surface energy $\gamma=1$ J/m$^2$ shifts the mechanical pressure in the solid by about $-2\gamma/R_{\rm v}$, where $R_{\rm v}$ is the void radius. With molar volumes of 12.5 cm$^3$/mol for SiC and 27.3 cm$^3$/mol for SiO$_2$, this lowers $P$ by about 0.05%.

**Consumption of the solids.** The CO content is $n_{\rm CO}=p_{\rm CO}p^\circ V/RT$. Spread over the respective half-walls, the losses are $2.5\times10^{-5}$ nm of SiC and $1.1\times10^{-4}$ nm of SiO$_2$. These averages are far below one atomic layer, so the supply of solid is ample. They also reveal a limit: the gas holds far fewer atoms than the wall surface. With about $10^{19}$ wall atoms per m$^2$, the gas holds $1.5\times10^6$ atoms against $3\times10^9$ on the wall. Release of $1.5\times10^{-4}$ of a layer of excess Si brings the gas to silicon saturation, $10^{-3}$ of a layer of excess O doubles $P$, and 5% of a layer of excess O brings it to carbon saturation. Equation (1) leaves this out. The effect weakens as the cavity grows, but the gas holds a full layer's worth of atoms only at a radius near 1 cm. For a micrometre void with real walls, equation (1) is best read as the lower end of the range between the two saturation limits.

**Whole molecules.** Gas is created in units of three SiO and one CO. For $m$ units, the ideal-gas partition functions and the chemical potentials of the solids give the statistical weight

$$w_m\propto\frac{K_N^m}{(3m)!\,m!},\qquad
K_N=K\left(\frac{p^\circ V}{k_BT}\right)^4 .$$

For large $m$, Stirling's formula gives $d\ln w_m/dm=\ln(K_N/27m^4)$. The maximum at $27m^4=K_N$ is equation (1) in terms of molecule numbers. The second derivative is $-4/m$, so the variance of $m$ is $m/4$. The total number $N=4m$ has variance $16(m/4)=N$ and relative fluctuation $1/\sqrt N$. The void holds $7.7\times10^5$ molecules, and its fluctuation is 0.11%.

A cube of side 100 nm is different. Equation (1) predicts 1.47 molecules, but summing the weights gives a mean of 0.30. Here $K_N\approx0.49$, so the weight of one reaction unit relative to an empty cavity is $0.49/3!=0.08$. If the walls store no excess of any element, the cavity is usually empty and occasionally holds four molecules. Equation (1) should not be used there.

## Use for oxidized silicon carbide

The temperature of 1500 K lies within the range used for high-temperature oxidation and annealing of SiC. The 5 µm void is much larger than the thickness of a typical gate oxide, which is roughly tens of nanometres; only a thick oxide or a bonded interface could contain it, and even there wall storage can move the gas anywhere between the silicon- and carbon-saturation limits (at most about 2 kPa). The calculated 30 Pa is small beside atmospheric pressure, so in this model the reaction gas alone would not lift an oxide film against a furnace atmosphere.

In a real oxide, closure is open to doubt, as is the neglect of wall storage in a small void. CO may escape, oxygen may enter, and SiO may condense in a colder place. CO also dissolves in and diffuses through the silica itself: with an oxygen-like diffusivity of a few $10^{-12}$ m$^2$/s and a solubility ratio near 0.01, both rough, the 5 µm void loses its CO content on a scale of about ten minutes. If both solids stay in equilibrium with the gas at 1500 K, selective loss of CO can raise the total from 0.228 to at most 0.318 Torr before silicon forms. Selective loss of SiO can raise it to at most 15.1 Torr before carbon forms. If gas escapes faster than the reaction replaces it, or if incoming oxygen keeps the interface out of equilibrium, these limits do not apply and a rate model is needed.

## Implementation sequence

1. Compute $K$ and $K_{\rm Si}$ from one consistent data set, using the stable silicon phase.
2. Evaluate equation (5) and the corresponding $a_{\rm C}$.
3. If both activities are below one, use equation (1). If $a_{\rm Si}>1$ and carbon remains undersaturated, use equation (6).
4. Multiply by $p^\circ$ last. If pressures in Torr are put directly into the mass-action law, its constant must be $K(750.06)^4$, because four moles of gas are produced.
5. Confirm that the cavity holds many molecules, that both solids can supply them, and that any excess of Si, C or O stored on the walls is small compared with the amount in the gas.
